# Negative free-energy curvature in finite canonical cells inside a miscibility gap: verification in Python

```python
# Result under test: with short-range forces, the negative curvature of a finite
# canonical free energy F(n) in a miscibility gap comes from interfaces, and the
# resulting loop fades per atom as the cell grows.
# n: number of B atoms; N: number of sites; x = n/N; w: cost of an unlike bond;
# mu = F(n+1)-F(n): exchange potential relative to coexistence.
# Part 1: exact square-lattice sums, energies in kT.
# Part 2: capillary model of a cubic fcc cell, energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gammaln

bond = 1.2  # w/kT


def canonical_sums(width, length):
    """Z(n) on a torus, from traces at complex fugacities on the unit circle."""
    states = np.arange(2**width)
    ones = np.array([bin(s).count("1") for s in states])
    rotate = ((states << 1) & (2**width - 1)) | (states >> (width - 1))
    images = [states]
    for _ in range(width - 1):
        images.append(rotate[images[-1]])
    images = np.array(images)
    reps = states[images.min(axis=0) == states]
    period = np.array([len(set(images[:, r])) for r in reps])
    sites = width * length
    number = (sites + 1) // 2 + 1
    fugacity = np.exp(2j * np.pi * np.arange(number) / (sites + 1))
    traces = np.zeros(number, complex)
    for momentum in range(width // 2 + 1):
        keep = (momentum * period) % width == 0
        r, p = reps[keep], period[keep]
        block = np.zeros((len(r), len(r)), complex)
        for j in range(width):
            phase = np.exp(-2j * np.pi * momentum * j / width)
            block += phase * np.exp(-bond * ones[r[:, None] ^ images[j][r][None, :]])
        block *= np.sqrt(np.outer(p, p)) / width
        block *= np.exp(-bond * ones[r ^ rotate[r]])[:, None]
        copies = 1 if momentum == 0 or 2 * momentum == width else 2
        for i, z in enumerate(fugacity):
            matrix = (z ** ones[r])[:, None] * block
            half = np.linalg.matrix_power(matrix, length // 2)
            other = half if length % 2 == 0 else half @ matrix
            traces[i] += copies * np.sum(half * other.T)
    return np.fft.irfft(np.conj(traces), n=sites + 1)


# The transfer matrix against explicit enumeration of all 4x4 configurations
codes = np.arange(2**16)
spins = ((codes[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
unlike = sum((spins != np.roll(spins, 1, axis=a)).sum(axis=(1, 2)) for a in (1, 2))
direct = np.bincount(spins.sum(axis=(1, 2)), weights=np.exp(-bond * unlike))
assert np.allclose(direct, canonical_sums(4, 4), rtol=1e-8)

print(f"unlike-bond cost w/kT = {bond:.2f}")
free, barriers, peaks = {}, [], []
for size in (4, 6, 8, 10):
    F = -np.log(canonical_sums(size, size))
    free[size] = F
    mid = size * size // 2
    barriers.append(F[mid] - F[:mid].min())
    slopes = np.diff(F)[:mid]
    peaks.append(slopes.max())
    bend = np.diff(F, 2).min()
    assert bend < 0
    print(f"{size}x{size}: barrier {barriers[-1]:.3f} kT, per site "
          f"{barriers[-1]/size**2:.4f} kT, mu peak {peaks[-1]:.3f} kT, "
          f"min second difference {bend:.4f} kT")
assert np.all(np.diff(barriers) > 0)
assert np.all(np.diff(np.array(barriers) / np.array([16, 36, 64, 100])) < 0)
assert np.all(np.diff(peaks) < 0)

# Semi-grand ensemble of the same cell: the mean composition rises with mu
counts = np.arange(101)


def moments(mu):
    weight = np.exp(-free[10] + free[10].min() + mu * (counts - 50))
    weight /= weight.sum()
    mean = weight @ counts
    return mean, weight @ (counts - mean)**2


slope = (moments(0.0501)[0] - moments(0.0499)[0]) / 0.0002
assert abs(slope / moments(0.05)[1] - 1) < 1e-3
means = [moments(mu)[0] for mu in np.linspace(-1, 1, 81)]
assert np.all(np.diff(means) > 0)
print(f"10x10 semi-grand d<n>/dmu at mu=0.05 kT: {slope:.1f} per kT")

# Flat walls in long boxes: exact sum against wall theory without fitted numbers
tension = bond + np.log(np.tanh(bond / 2))
gap = (1 - np.sinh(bond)**-4)**0.125
print(f"wall tension {tension:.4f} kT per site, composition gap {gap:.4f}")


def wall_weight(width):
    def integrand(k):
        c = np.cosh(bond)**2 / np.sinh(bond) - np.cos(k)
        return np.exp(-width * np.arccosh(c))
    return quad(integrand, 0, np.pi, epsabs=0, epsrel=1e-10)[0] / np.pi


long_free = {}
for width, length in ((8, 16), (8, 24), (10, 20)):
    Z = canonical_sums(width, length)
    long_free[width, length] = -np.log(Z)
    exact = -np.log(2 * Z[width * length // 2] / Z.sum())
    theory = -np.log(length * wall_weight(width)**2 / (width * gap))
    assert abs(exact - theory) < 0.1  # corrections from finite wall spacing
    print(f"{width}x{length}: slab excess exact {exact:.3f} kT, "
          f"walls {theory:.3f} kT, bare 2*tension*L {2*tension*width:.3f} kT")

# Curvature is absent where the walls only shift, negative where their length changes
second = np.diff(long_free[10, 20], 2)
flat = np.abs(second[89:110]).max()
assert second.min() < -0.01 and flat < 0.1 * abs(second.min())
print(f"10x20 second difference: minimum {second.min():.4f} kT at n = "
      f"{second.argmin()+1}, largest size for n=90..110 {flat:.1e} kT")

# Gluing two 8x8 boxes into one 8x16 box
pair = free[8][:, None] + free[8][None, :] + 2 * bond * 8
joined = long_free[8, 16][np.add.outer(np.arange(65), np.arange(65))]
assert np.all(joined <= pair)
print(f"gluing bound 8x8 to 8x16: smallest margin {(pair-joined).min():.2f} kT")

# Control: every atom coupled equally to every other, so no interface exists
control = []
for N in (100, 400, 1600):
    n = np.arange(N + 1)
    F = 4 * bond * n * (N - n) / N - gammaln(N+1) + gammaln(n+1) + gammaln(N-n+1)
    control.append((F[N // 2] - F.min()) / N)
    print(f"equal coupling, N={N}: barrier per site {control[-1]:.4f} kT")
assert control[-1] > 0.3 and abs(control[-1] - control[-2]) < 0.02

# Part 2: rough values in the regime of cobalt-rich precipitates in copper
temperature, lattice, solubility = 900.0, 0.36, 0.005
sigma_si, young, poisson, misfit = 0.2, 130e9, 0.34, 0.018
eV = const.e
kT = const.k * temperature / eV
sigma = sigma_si * 1e-18 / eV
volume = lattice**3 / 4
sphere = sigma * (36 * np.pi)**(1 / 3) * volume**(2 / 3)
print(f"T {temperature:.0f} K, kT {1000*kT:.2f} meV, fcc parameter {lattice:.2f} nm")
print(f"interface {sigma_si:.2f} J/m2 = {sigma:.3f} eV/nm2, "
      f"solubility {100*solubility:.2f} at.%")
print(f"atomic volume {volume:.5f} nm3, sphere coefficient s {sphere:.4f} eV")


def matrix_excess(x):
    d = x - solubility
    return kT * (x * np.log1p(d / solubility)
                 + (1 - x) * np.log1p(-d / (1 - solubility)))


def matrix_mu(x):
    return kT * np.log(x * (1 - solubility) / ((1 - x) * solubility))


def droplet_energy(N, x, phi):
    inside = (x - phi) / (1 - phi)
    return (1 - phi) * matrix_excess(inside) + sphere * phi**(2/3) * N**(-1/3)


def droplet_branch(N, x):
    lever = (x - solubility) / (1 - solubility)
    best = minimize_scalar(lambda q: droplet_energy(N, x, q * lever),
                           bounds=(0.3, 1.0), method="bounded",
                           options={"xatol": 1e-11})
    return best.fun, best.x * lever


def best_ratio(N, excess):
    """Largest ratio of matrix relief to surface cost, and the droplet share."""
    x = solubility + excess
    lever = excess / (1 - solubility)

    def negative_ratio(share):
        phi = share * lever
        inside = (x - phi) / (1 - phi)
        gain = matrix_excess(x) - (1 - phi) * matrix_excess(inside)
        return -gain / (sphere * phi**(2/3) * N**(-1/3))
    best = minimize_scalar(negative_ratio, bounds=(1e-4, 1.0), method="bounded",
                           options={"xatol": 1e-9})
    return -best.fun, best.x


def onset(N):
    root = brentq(lambda t: best_ratio(N, np.exp(t))[0] - 1,
                  np.log(1e-8), np.log(0.3), xtol=1e-12)
    return np.exp(root), best_ratio(N, np.exp(root))[1]


heights, slabs = [], []
for cells in (5, 10, 20, 40, 80):
    N = 4 * cells**3
    edge = cells * lattice
    slab = 2 * sigma * edge**2 / N
    excess, share = onset(N)
    x = solubility + excess
    phi = share * excess / (1 - solubility)
    radius = (3 * phi * N * volume / (4 * np.pi))**(1 / 3)
    before, after = matrix_mu(x), matrix_mu((x - phi) / (1 - phi))
    heights.append(before)
    slabs.append(slab)
    print(f"N={N}, edge {edge:.1f} nm: slab excess {1000*slab:.3f} meV/atom, "
          f"onset {100*x:.3f} at.%")
    print(f"  droplet radius {radius:.2f} nm, solute share {share:.3f}, "
          f"mu peak {1000*before:.1f} meV, drop {1000*(before-after):.1f} meV")
assert np.all(np.diff(heights) < 0) and np.all(np.diff(slabs) < 0)

# Large-size law for the onset, from the full nonlinear model
first, second_onset = onset(1e14), onset(1e16)
power = np.log(second_onset[0] / first[0]) / np.log(100)
assert abs(power + 0.25) < 0.005 and abs(second_onset[1] - 0.5) < 0.01
print(f"large-N onset exponent {power:.4f}, solute share {second_onset[1]:.4f}")

# Curvature of the relaxed droplet branch against the concave-area law
N_big, x_big, h = 2048000, 0.10, 0.005
values = [droplet_branch(N_big, x_big + j * h)[0] for j in (-1, 0, 1)]
numeric = (values[0] - 2 * values[1] + values[2]) / h**2
phi_big = (x_big - solubility) / (1 - solubility)
area_law = -2 / 9 * sphere * phi_big**(-4/3) * N_big**(-1/3)
assert numeric < 0 and abs(numeric / area_law - 1) < 0.05
print(f"N={N_big}, x={x_big:.2f}: curvature of F/N {1000*numeric:.3f} meV, "
      f"area law {1000*area_law:.3f} meV")

# Curvature at the onset when the weights of both branches are summed
N_mid, h = 4000, 2e-5
excess, share = onset(N_mid)
x_mid = solubility + excess
uniform, droplet = [], []
for j in (-1, 0, 1):
    uniform.append(matrix_excess(x_mid + j * h))
    droplet.append(droplet_branch(N_mid, x_mid + j * h)[0])
uniform, droplet = np.array(uniform), np.array(droplet)
summed = -kT / N_mid * np.logaddexp(-N_mid*uniform/kT, -N_mid*droplet/kT)
stencil = np.array([1, -2, 1]) / h**2
phi_mid = share * excess / (1 - solubility)
jump = matrix_mu(x_mid) - matrix_mu((x_mid - phi_mid) / (1 - phi_mid))
switch = -N_mid * jump**2 / (4 * kT)
expected = 0.5 * (stencil @ uniform + stencil @ droplet) + switch
assert abs(stencil @ summed - expected) < 0.01 * abs(switch)
print(f"N={N_mid} at onset: curvature of F/N {stencil @ summed:.2f} eV, "
      f"switch term {switch:.2f} eV")

# Shape changes in a periodic cube (areas in units of edge squared)
to_cylinder = brentq(lambda v: (36*np.pi*v*v)**(1/3) - 2*np.sqrt(np.pi*v), 0.05, 0.5)
to_slab = brentq(lambda v: 2 * np.sqrt(np.pi * v) - 2, 0.05, 0.5)
assert abs(to_cylinder - 4*np.pi/81) < 1e-9 and abs(to_slab - 1/np.pi) < 1e-9
print(f"sphere-cylinder at fraction {to_cylinder:.4f}, cylinder-slab {to_slab:.4f}")

# Coherency strain: minimize the full isotropic energy of two bonded slabs
lame = poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = 1 / (2 * (1 + poisson))


def slab_strain(v, fraction):
    def density(a, b):
        return 0.5 * lame * (2*a + b)**2 + shear * (2*a*a + b*b)
    return fraction * density(v[0]-1, v[1]) + (1-fraction) * density(v[0], v[2])


for fraction in (0.2, 0.5):
    relaxed = minimize(slab_strain, [0, 0, 0], args=(fraction,)).fun
    assert abs(relaxed * (1 - poisson) / (fraction * (1 - fraction)) - 1) < 1e-5
strain_density = young / (1 - poisson) * misfit**2 / 4
strain_atom = strain_density * volume * 1e-27 / eV
cross_edge = 2 * sigma_si / strain_density * 1e9
print(f"rough misfit {100*misfit:.1f} %, Young modulus {young/1e9:.0f} GPa, "
      f"Poisson ratio {poisson:.2f}")
print(f"coherency strain at half filling {1000*strain_atom:.3f} meV/atom")
print(f"strain equals slab term at edge {cross_edge:.1f} nm, "
      f"N = {4*(cross_edge/lattice)**3:.2e}")
print(f"translational entropy scale kT ln(N)/N at N={N_mid}: "
      f"{1000*kT*np.log(N_mid)/N_mid:.3f} meV/atom")
print(f"cube-to-sphere area ratio {6/(36*np.pi)**(1/3):.3f}")
print("tests ok")
```

Running it gives:

```
unlike-bond cost w/kT = 1.20
4x4: barrier 6.838 kT, per site 0.4274 kT, mu peak 2.027 kT, min second difference -0.5433 kT
6x6: barrier 9.649 kT, per site 0.2680 kT, mu peak 1.216 kT, min second difference -0.2005 kT
8x8: barrier 12.054 kT, per site 0.1883 kT, mu peak 0.920 kT, min second difference -0.0842 kT
10x10: barrier 14.271 kT, per site 0.1427 kT, mu peak 0.732 kT, min second difference -0.0425 kT
10x10 semi-grand d<n>/dmu at mu=0.05 kT: 73.9 per kT
wall tension 0.5783 kT per site, composition gap 0.9736
8x16: slab excess exact 12.741 kT, walls 12.743 kT, bare 2*tension*L 9.253 kT
8x24: slab excess exact 12.337 kT, walls 12.337 kT, bare 2*tension*L 9.253 kT
10x20: slab excess exact 15.320 kT, walls 15.320 kT, bare 2*tension*L 11.567 kT
10x20 second difference: minimum -0.0196 kT at n = 187, largest size for n=90..110 8.9e-05 kT
gluing bound 8x8 to 8x16: smallest margin 7.76 kT
equal coupling, N=100: barrier per site 0.5322 kT
equal coupling, N=400: barrier per site 0.5196 kT
equal coupling, N=1600: barrier per site 0.5164 kT
T 900 K, kT 77.56 meV, fcc parameter 0.36 nm
interface 0.20 J/m2 = 1.248 eV/nm2, solubility 0.50 at.%
atomic volume 0.01166 nm3, sphere coefficient s 0.3105 eV
N=500, edge 1.8 nm: slab excess 16.178 meV/atom, onset 4.114 at.%
  droplet radius 0.33 nm, solute share 0.715, mu peak 166.3 meV, drop 77.4 meV
N=4000, edge 3.6 nm: slab excess 8.089 meV/atom, onset 2.128 at.%
  droplet radius 0.49 nm, solute share 0.651, mu peak 113.6 meV, drop 53.9 meV
N=32000, edge 7.2 nm: slab excess 4.044 meV/atom, onset 1.302 at.%
  droplet radius 0.76 nm, solute share 0.601, mu peak 74.9 meV, drop 36.1 meV
N=256000, edge 14.4 nm: slab excess 2.022 meV/atom, onset 0.923 at.%
  droplet radius 1.20 nm, solute share 0.565, mu peak 47.9 meV, drop 23.4 meV
N=2048000, edge 28.8 nm: slab excess 1.011 meV/atom, onset 0.733 at.%
  droplet radius 1.93 nm, solute share 0.540, mu peak 29.9 meV, drop 14.7 meV
large-N onset exponent -0.2502, solute share 0.5002
N=2048000, x=0.10: curvature of F/N -12.638 meV, area law -12.450 meV
N=4000 at onset: curvature of F/N -36.86 eV, switch term -37.45 eV
sphere-cylinder at fraction 0.1551, cylinder-slab 0.3183
rough misfit 1.8 %, Young modulus 130 GPa, Poisson ratio 0.34
coherency strain at half filling 1.162 meV/atom
strain equals slab term at edge 25.1 nm, N = 1.35e+06
translational entropy scale kT ln(N)/N at N=4000: 0.161 meV/atom
cube-to-sphere area ratio 1.241
tests ok
```
